## Question

I describe graphene on hBN by two massive Dirac valleys. The substrate makes the two sublattices inequivalent and opens a gap $\Delta$. How does a small in-plane strain change the gap and the effective mass? If the strain varies in space and acts as a pseudomagnetic field, where do the Landau levels lie, and why does the $n=0$ level sit at the same band edge in both valleys when a real field puts it at opposite edges?

## Answer

The answer comes in six problems, each followed by its solution. The first five derive the result and the last puts numbers into it.

**Conventions.** The $x$ axis runs along a zigzag direction and $y$ along a carbon–carbon bond. The valleys are $\tau=\pm1$, and both use the basis (sublattice A, sublattice B), on which the Pauli matrices $\sigma_i$ act. The electron charge is $-e$ with $e>0$. The strain tensor is $\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$ for a displacement $\mathbf u$, with $\operatorname{Tr}\varepsilon=\varepsilon_{xx}+\varepsilon_{yy}$. Energies count from the middle of the unstrained gap. Without strain,

$$H_\tau=\hbar v(\tau k_x\sigma_x+k_y\sigma_y)+\frac{\Delta}{2}\sigma_z,\qquad v>0,\ \Delta>0 .$$

**Premises.** The layer has point group $C_{3v}$ and a spatially uniform $\Delta$, so a moiré variation is left out. Spin, coupling between the valleys and out-of-plane displacement are left out too. I keep terms linear in $\mathbf k$ at zero strain and terms linear in strain at $\mathbf k=0$.

---

### Problem 1: Which strain terms does symmetry allow?

Find the most general $2\times2$ matrix $M_\tau(\varepsilon)$, linear in strain, that can be added to $H_\tau$.

**Solution.** Start with $\tau=+1$ and a rotation $R$ by $\theta=2\pi/3$. It maps the valley to itself and each sublattice to itself, so a diagonal unitary matrix $U$ represents it, and symmetry demands

$$U\,H_+(\mathbf k,\varepsilon)\,U^\dagger=H_+(R\mathbf k,\,R\varepsilon R^{T}).$$

The upper right element of the $\mathbf k$ term is $\hbar v(k_x-ik_y)$, and the rotation multiplies it by $e^{-i\theta}$. This fixes the action of $U$: upper right elements gain $e^{-i\theta}$, and diagonal elements stay as they are. The same must hold for $M_+$.

The three strain components can be sorted by their phase under $R$:

- $\operatorname{Tr}\varepsilon$ is unchanged.
- $w=\varepsilon_{xx}-\varepsilon_{yy}+2i\varepsilon_{xy}$ gains $e^{2i\theta}$, which equals $e^{-i\theta}$ because $3\theta=2\pi$.
- $w^*$ gains $e^{i\theta}$.

The diagonal elements of $M_+$ are therefore proportional to $\operatorname{Tr}\varepsilon$, with one real coefficient each. The upper right element is $\hbar v\kappa w$ with a constant $\kappa$ that could still be complex.

The mirror $x\to-x$ preserves the sublattices and swaps the valleys, and so does time reversal. Their product maps the valley to itself, sends $k_y\to-k_y$ and $\varepsilon_{xy}\to-\varepsilon_{xy}$, and takes the complex conjugate. The $\mathbf k$ term obeys this without an extra phase between the sublattices. For the strain term it requires $\kappa w=(\kappa w^*)^*=\kappa^*w$, so $\kappa$ is real.

Time reversal gives the other valley, $H_-(\mathbf k,\varepsilon)=H_+(-\mathbf k,\varepsilon)^*$. Together,

$$M_\tau=(f_0+f_1\sigma_z)\operatorname{Tr}\varepsilon+\hbar v\kappa\left[(\varepsilon_{xx}-\varepsilon_{yy})\sigma_x-2\tau\varepsilon_{xy}\sigma_y\right].$$

With the strain vector potential

$$\mathbf A_s=\frac{\hbar\kappa}{e}\,(\varepsilon_{xx}-\varepsilon_{yy},\,-2\varepsilon_{xy})$$

the bracket term becomes the shift $\hbar\mathbf k\to\hbar\mathbf k+\tau e\mathbf A_s$ in $H_\tau$. The factor $\tau$ expresses that strain is even under time reversal while $\mathbf k$ is odd.

---

### Problem 2: Gap and mass in uniform strain

Find the bands for uniform strain, and from them the gap, the band edges and the effective mass. Assume $\Delta+2f_1\operatorname{Tr}\varepsilon>0$.

**Solution.** Apart from the scalar $f_0\operatorname{Tr}\varepsilon$, the Hamiltonian is a sum of Pauli matrices with real coefficients. Its square is the sum of the squared coefficients times the unit matrix, so

$$E_\pm=f_0\operatorname{Tr}\varepsilon\pm\sqrt{v^2\,|\hbar\mathbf k+\tau e\mathbf A_s|^2+\tfrac14(\Delta+2f_1\operatorname{Tr}\varepsilon)^2}.$$

The band extrema lie at $\hbar\mathbf k=-\tau e\mathbf A_s$. The traceless part of the strain thus moves the two valleys in opposite directions in $\mathbf k$ space and leaves the gap alone. The gap is

$$E_g=\Delta+2f_1\operatorname{Tr}\varepsilon,\qquad \delta E_g=2f_1\operatorname{Tr}\varepsilon .$$

The conduction edge moves by $(f_0+f_1)\operatorname{Tr}\varepsilon$ and the valence edge by $(f_0-f_1)\operatorname{Tr}\varepsilon$.

For a small momentum $\mathbf p$ measured from the extremum, the root expands to $E_g/2+v^2p^2/E_g$. Comparison with $p^2/2m$ gives

$$m=\frac{E_g}{2v^2}.$$

This is the conduction-band mass, and the valence band has the same magnitude with opposite curvature. Since $v$ carries no strain term under the premises, $m\propto E_g$ and $\delta m/m=\delta E_g/E_g$.

---

### Problem 3: A strain pattern with a uniform pseudofield

Take the displacement

$$\mathbf u=\varepsilon_0(x,y)+q\,(-2xy,\;y^2-x^2)$$

with constants $\varepsilon_0$ and $q$. Find $\operatorname{Tr}\varepsilon$, the pseudofield $B_s=\partial_xA_{s,y}-\partial_yA_{s,x}$ and the principal strains.

**Solution.** Differentiation gives

$$\varepsilon_{xx}=\varepsilon_0-2qy,\qquad \varepsilon_{yy}=\varepsilon_0+2qy,\qquad \varepsilon_{xy}=-2qx .$$

The trace is $\operatorname{Tr}\varepsilon=2\varepsilon_0$ everywhere, so neither the scalar shift nor the gap varies in space. The vector potential and its curl are

$$\mathbf A_s=\frac{4\hbar\kappa q}{e}(-y,\,x),\qquad B_s=\frac{8\hbar\kappa q}{e}.$$

The pseudofield is uniform, and $\mathbf A_s$ comes out in the symmetric gauge. The traceless part of the strain has eigenvalues $\pm2|q|r$ at distance $r$ from the origin, so the principal strains are $\varepsilon_0\pm2|q|r$.

---

### Problem 4: Landau levels of one massive valley

In valley $\tau$ let $\boldsymbol\Pi=\mathbf p+e\boldsymbol{\mathcal A}$, where $\boldsymbol{\mathcal A}$ has the uniform curl $\mathcal B\neq0$. Find the levels of

$$H=v(\tau\Pi_x\sigma_x+\Pi_y\sigma_y)+\frac{E_g}{2}\sigma_z$$

on the unbounded plane.

**Solution.** With $D=\tau\Pi_x-i\Pi_y$,

$$H=\begin{pmatrix}E_g/2&vD\\ vD^\dagger&-E_g/2\end{pmatrix}.$$

From $[\Pi_x,\Pi_y]=-i\hbar e\mathcal B$ follows

$$[D,D^\dagger]=2i\tau[\Pi_x,\Pi_y]=2\hbar e\,\tau\mathcal B .$$

The sign of $\tau\mathcal B$ decides which of $D$ and $D^\dagger$ is the lowering operator. Let $a$ be an oscillator lowering operator with $[a,a^\dagger]=1$ and number states $|n\rangle$.

*Case $\tau\mathcal B>0$.* Here $D=\sqrt{2\hbar e|\mathcal B|}\;a$. For $n\ge1$, $H$ couples $|n-1\rangle$ on A to $|n\rangle$ on B and to nothing else, through the block

$$\begin{pmatrix}E_g/2&W\sqrt n\\ W\sqrt n&-E_g/2\end{pmatrix},\qquad W^2=2\hbar v^2e|\mathcal B| .$$

Its eigenvalues are

$$E_{n,\pm}=\pm\sqrt{\frac{E_g^2}{4}+2n\hbar v^2e|\mathcal B|},\qquad n\ge1 .$$

The state $|0\rangle$ on B is left without a partner, because $a|0\rangle=0$. It is an eigenstate with the single energy $E_0=-E_g/2$.

*Case $\tau\mathcal B<0$.* Now $D=\sqrt{2\hbar e|\mathcal B|}\;a^\dagger$, and the sublattices trade roles. The levels with $n\ge1$ are the same, while the unpaired state sits on A and has $E_0=+E_g/2$.

Both cases are contained in

$$E_0=-\operatorname{sgn}(\tau\mathcal B)\,\frac{E_g}{2}.$$

The $\pm$ pair thus begins at $n=1$, and the level $n=0$ comes with one sign per valley.

---

### Problem 5: Pseudofield, real field, and both together

Apply Problem 4 to (a) a pseudofield $B_s$, (b) a real field $B$ along $+z$, and (c) both at once.

**Solution.**

**(a)** Problem 1 gives $\boldsymbol{\mathcal A}=\tau\mathbf A_s$, so $\mathcal B=\tau B_s$ and $\tau\mathcal B=B_s$ in both valleys. Hence

$$E_0=-\operatorname{sgn}(B_s)\,\frac{E_g}{2}\quad\text{for }\tau=+1\text{ and }\tau=-1 .$$

The $n=0$ states of both valleys live on the same sublattice, and the staggered term gives them the same energy. Time reversal requires this match: strain respects it, and it maps each eigenstate of one valley to an eigenstate of the other at equal energy.

**(b)** A real vector potential enters both valleys with the same sign, so $\tau\mathcal B=\tau B$ and

$$E_0=-\tau\operatorname{sgn}(B)\,\frac{E_g}{2}.$$

One valley has its $n=0$ level at the valence edge and the other at the conduction edge.

**(c)** The potentials add, so $\mathcal B=B+\tau B_s$ and $\tau\mathcal B=B_s+\tau B$. For $B_s>|B|$ both $n=0$ levels stay at $-E_g/2$. For $|B|>|B_s|$ they lie at opposite edges. The levels with $n\ge1$ split between the valleys, because $|\mathcal B|$ differs:

$$E_{n,\pm}^{(\tau)}=\pm\sqrt{\frac{E_g^2}{4}+2n\hbar v^2e\,|B+\tau B_s|}.$$

---

### Problem 6: Numbers for a graphene-on-hBN model

Use these assumed model parameters:

| Parameter | Assumed value |
|---|---|
| $v$ | 10⁶ m/s |
| $\Delta$ | 50 meV |
| $f_0$ | 2 eV |
| $f_1$ | 0.25 eV |
| $\kappa$ | 10 nm⁻¹ |

The layer carries the displacement of Problem 3 with $\varepsilon_0=$ 1% and $q=$ 10⁻⁴ nm⁻¹ inside a disc of radius 100 nm. Find the gap, the mass, the pseudofield and the levels. Compare them with a real field of the same strength, and then add a real field of 1 T to the pseudofield.

**Solution.**

**Gap and mass.** The trace is $2\varepsilon_0=$ 2.00%. The gap changes by $2f_1\operatorname{Tr}\varepsilon=$ 10.0 meV, to $E_g=$ 60.0 meV. The mass rises from 0.00440 to 0.00528 free-electron masses, by the same factor of 1.20 as the gap. The middle of the gap moves by $f_0\operatorname{Tr}\varepsilon=$ 40.0 meV.

**Pseudofield.** From $B_s=8\hbar\kappa q/e$ the field is 5.27 T. The matching length is

$$\ell=\sqrt{\frac{\hbar}{eB_s}}=\frac{1}{\sqrt{8\kappa q}},$$

which is 11.2 nm. At the rim of the disc the principal strains are 3.00% and −1.00%.

**Does the disc hold an orbit?** In the symmetric gauge of Problem 3 the function $\varphi_0\propto e^{-r^2/4\ell^2}$ satisfies $D\varphi_0=0$ in both valleys. It is the $n=0$ state centred on the disc. On the unbounded plane its weight beyond radius $r_d$ is

$$\frac{\int_{r_d}^\infty r\,e^{-r^2/2\ell^2}\,dr}{\int_0^\infty r\,e^{-r^2/2\ell^2}\,dr}=e^{-r_d^2/2\ell^2},$$

and for the disc radius this is 4.2 × 10⁻¹⁸.

**Levels.** The energy scale is $W=\sqrt{2\hbar v^2eB_s}=$ 83.3 meV. The table counts energies in meV from the shifted middle of the gap. Its last two columns hold for a layer with the same $\varepsilon_0$, with $q=0$, and with a real field $B=B_s$.

| $n$ | Pseudofield, both valleys | Real field, $\tau=+1$ | Real field, $\tau=-1$ |
|---|---|---|---|
| 0 | −30.0 | −30.0 | +30.0 |
| 1 | ±88.5 | ±88.5 | ±88.5 |
| 2 | ±122 | ±122 | ±122 |

The row $n=0$ changes the level-free interval around the middle of the gap. With both valleys counted, the real field leaves the interval from $-E_g/2$ to $+E_g/2$ free, a width of 60.0 meV. In the pseudofield no level sits at the conduction edge, so the interval runs from $-E_g/2$ up to $E_{1,+}$, a width of 118 meV.

**Both fields.** The added real field is weaker than $B_s$, so by Problem 5(c) both $n=0$ levels stay at the valence edge. The positive $n=1$ level splits into 95.6 meV for $\tau=+1$, where the fields add, and 80.7 meV for $\tau=-1$, where they oppose each other.

**Result.** With $\operatorname{Tr}\varepsilon$ and $B_s$ uniform and $E_g>0$, the strained valleys have

$$E_g=\Delta+2f_1\operatorname{Tr}\varepsilon,\qquad m=\frac{E_g}{2v^2},$$

$$E_{n,\pm}=f_0\operatorname{Tr}\varepsilon\pm\sqrt{\frac{E_g^2}{4}+2n\hbar v^2e|B_s|}\quad(n\ge1),$$

$$E_0=f_0\operatorname{Tr}\varepsilon-\operatorname{sgn}(B_s)\,\frac{E_g}{2}\quad\text{in both valleys.}$$